# Supercell size for a shallow donor in GaAs

A cubic GaAs cell of 512 atoms has an edge of 2.26 nm. A shallow donor in the same crystal binds its electron in an orbit whose effective Bohr radius is about 10 nm, so the cell edge is 0.22 of one radius. A cube ten radii wide holds about 47 million atoms. Two things need explaining: why the orbit is so large, and why the cell should be about ten radii wide rather than five or twenty. The second is a question about exponentially small tails, which a large-cell expansion answers.

## The length scale

Take one isotropic, parabolic conduction band of mass $m$ (in electron masses) and a point donor of charge $+1$ screened by the static relative permittivity $\varepsilon$. In Hartree atomic units the slowly varying envelope $F$ of the bound electron obeys

$$\left[-\frac{1}{2m}\nabla^2-\frac{1}{\varepsilon r}\right]F=EF .$$

Put $r=a_*s$. The kinetic term acquires the factor $1/(m a_*^2)$ and the potential the factor $1/(\varepsilon a_*)$. They are equal when

$$a_*=\frac{\varepsilon}{m},$$

and the common factor is then $m/\varepsilon^2$. What remains is the hydrogen equation, whose ground state is $e^{-s}$ with energy $-1/2$. The binding energy is therefore

$$E_b=\frac{m}{2\varepsilon^2}.$$

A light mass and strong screening both enlarge the orbit. With the rough values $\varepsilon=12.9$ and $m=0.067$,

$$a_*=\frac{12.9}{0.067}=192.5\ \text{bohr},\qquad 192.5\times0.05292\ \text{nm}=10.19\ \text{nm},$$

and $E_b=5.48$ meV. The inputs are rough, so the later digits here and below serve only to let the arithmetic be checked. A direct numerical solution of the envelope equation gives the same energy.

The 512-atom cell can now be judged. The normalized density is largest at the donor, where it is $1/(\pi a_*^3)$, so a cube of edge $0.222\,a_*$ holds at most $0.222^3/\pi\approx0.35\,\%$ of the electron.

## Counting atoms

The conventional zincblende cube, of edge $a$, holds four Ga and four As atoms. A cell of edge $L=\lambda a_*$ thus holds

$$N=8\left(\frac{L}{a}\right)^3=8\left(\frac{\lambda a_*}{a}\right)^3 .$$

For $\lambda=10$ and $a=0.565$ nm, $L=101.9$ nm and $L/a=180.3$, so

$$N=8\times180.3^3\approx4.69\times10^7 .$$

A real supercell needs a whole number of lattice constants. The nearest is 180, which gives $8\times180^3=46\,656\,000$ atoms. It remains to justify $\lambda=10$.

## Charge outside the cube

From here on lengths are in units of $a_*$ and energies in units of $2E_b$. Let $h=\lambda/2$ be the distance from the donor to a face. The density is $e^{-2r}/\pi$. Consider first the charge beyond one plane $x=h$. At fixed $x$, use $r^2=x^2+\rho^2$, so that $\rho\,d\rho=r\,dr$:

$$\int_0^\infty 2\pi\rho\,d\rho\,\frac{e^{-2r}}{\pi}=2\int_x^\infty r e^{-2r}dr=\left(x+\tfrac12\right)e^{-2x}.$$

Integrating over $x>h$,

$$\int_h^\infty\left(x+\tfrac12\right)e^{-2x}dx=\left(\tfrac h2+\tfrac14\right)e^{-2h}+\tfrac14e^{-2h}=\tfrac12(h+1)e^{-2h}.$$

There are six faces, so

$$P_{\rm out}\simeq 3h\,e^{-2h}\left(1+\frac1h\right).$$

The sum counts twice the regions beyond two faces at once. Those regions start at a distance $\sqrt2\,h$ from the donor, so the error carries the much smaller exponential $e^{-2\sqrt2h}$.

At $h=5$ the leading term gives $15e^{-10}=0.068\,\%$, and the correction raises it to $18e^{-10}=0.0817\,\%$. The numerical value for the cube is $0.0811\,\%$, slightly lower, as the double counting requires.

## Spread of the donor level

Little charge outside does not by itself settle the matter, because the energy responds more strongly than the charge. In a periodic array the donor level becomes a band. Let the model potential be mirror-symmetric about each donor, so that the lowest envelope is even in $x$.

- At the zone centre $F$ is also periodic. Evenness gives $F'(h)=-F'(-h)$ and periodicity gives $F'(h)=F'(-h)$, so the normal slope vanishes on the faces.
- At the zone corner $F$ changes sign from cell to cell. Then $F(h)=-F(-h)$, while evenness gives $F(h)=F(-h)$, so $F$ vanishes on the faces.

To keep the problem radial, first replace the cube by its inscribed sphere of radius $R=h$ and use the potential $-1/r$ inside it. The whole wall of the sphere lies as near the donor as the centres of the cube's faces do, so the sphere overstates the spread. The cube is restored at the end of this section.

**An equation for the distortion.** Let $\psi_0=e^{-r}$, with energy $-1/2$, and let $\psi=g\,\psi_0$ be the regular solution at energy $-1/2+\delta$, with $g(0)=1$. The radial equation is $(r^2\psi')'=-2r^2(E+1/r)\psi$. Multiply it by $\psi_0$, and subtract the equation for $\psi_0$ multiplied by $\psi$. The potential cancels:

$$\frac{d}{dr}\left[r^2(\psi_0\psi'-\psi\psi_0')\right]=-2\delta\,r^2\psi\psi_0 .$$

The bracket equals $r^2\psi_0^2g'$. Integrate from the origin, and to first order in $\delta$ replace $\psi$ by $\psi_0$ on the right. Since

$$\int_0^r s^2e^{-2s}ds=\tfrac14\left[1-Q(r)\right],\qquad Q(r)=(1+2r+2r^2)e^{-2r},$$

the distortion obeys

$$g'(r)=-\frac{\delta}{2}\,\frac{e^{2r}}{r^2}\left[1-Q(r)\right].$$

Hence $g(R)=1-\tfrac12\delta K$, where $K$ is the integral of $e^{2r}(1-Q)/r^2$ from 0 to $R$. The $Q$ term and the lower limit contribute nothing that grows exponentially. Integrating by parts at the upper limit,

$$K\simeq\frac{e^{2R}}{2R^2}(1+x),\qquad x=\frac1R+O\!\left(\frac1{R^2}\right).$$

**Top of the band.** The condition $g(R)=0$ gives

$$\delta_t=\frac2K=\frac{4R^2e^{-2R}}{1+x}.$$

**Bottom of the band.** Since $\psi'=(g'-g)\psi_0$, a flat wall requires $g'=g$. Dropping the exponentially small $Q(R)$, this reads

$$-\frac\delta2\frac{e^{2R}}{R^2}=1-\frac\delta2K .$$

Solving for $\delta$,

$$\delta_b=-\frac{2}{e^{2R}/R^2-K}=-\frac{4R^2e^{-2R}}{1-x}.$$

To first order in $1/R$, the rise of the top is $(1-1/R)$ times the leading estimate $4R^2e^{-2R}$, and the fall of the bottom is $(1+1/R)$ times it. In the difference the terms of order $1/R$ cancel:

$$\delta_t-\delta_b=4R^2e^{-2R}\,\frac{2}{1-x^2}.$$

The binding energy is $1/2$ in these units, so the spread $W$ relative to it is

$$\frac{W}{E_b}\simeq16R^2e^{-2R}\left(1+\frac1{R^2}\right).$$

The first surviving correction is of second order in $1/R$. The table compares this with the numerical solution of the same spherical problem.

| $\lambda=2R$ | leading, % | corrected, % | numerical, % |
|---|---|---|---|
| 6 | 35.7 | 39.7 | 37.0 |
| 8 | 8.59 | 9.12 | 9.21 |
| 10 | 1.82 | 1.89 | 1.95 |
| 12 | 0.354 | 0.364 | 0.372 |

At $\lambda=10$ the corrected formula is 3 % below the numerical value. A further integration by parts adds $3/(2R^2)$ to $x$, hence $3/R^3$ to the bracket, which is 2.4 % at $R=5$. The neglected terms are thus comparable with the gap, and this one alone does not explain it: later terms of the series and terms of second order in $\delta$ also enter. At $\lambda=6$ the correction overshoots. There the level shift is no longer small, and the step linear in $\delta$ loses its footing.

**Back to the cube.** Let $u_0=e^{-r}/\sqrt\pi$ be the normalized free orbit and $u$ the solution in the cell, with the same potential $-1/r$. Green's identity gives the level shift as a surface integral:

$$\delta\int u\,u_0\,dV=\frac12\oint\left(u\,\partial_nu_0-u_0\,\partial_nu\right)dS .$$

In a large cell $u$ is close to $u_0$ except near the wall, so the integral on the left is close to 1. A flat wall makes $u\simeq2u_0$ there, and a wall where $u$ vanishes makes $\partial_nu\simeq2\,\partial_nu_0$. To leading order the two shifts are therefore opposite, and their difference is $-2\oint u_0\,\partial_nu_0\,dS$. On the sphere this returns the leading result $8R^2e^{-2R}$. On a face of the cube $\partial_nu_0=-(h/r)u_0$. Extending each face to a full plane, and using $\rho\,d\rho=r\,dr$ again, the six faces give

$$\delta_t-\delta_b\simeq12\int_h^\infty2h\,e^{-2r}dr=12h\,e^{-2h},\qquad \frac{W}{E_b}\simeq24h\,e^{-2h}=12\lambda e^{-\lambda}.$$

At $\lambda=10$ this is 0.54 %, or 0.030 meV, against 1.95 % for the sphere. A numerical solution in the cube with the same potential gives 0.55 %. To leading order the sphere overstates the spread by a factor $\lambda/3$, because most of each face lies farther from the donor than its centre. The leading outside charge was $3h\,e^{-2h}$, so the ratio of the relative spread to the charge outside tends to eight in a large cell. At $\lambda=10$ it is 6.7.

The potential $-1/r$ in each cell is itself a model. If the potentials of all the donors are summed, with a uniform neutralizing background, the numerical spread at $\lambda=10$ is 0.71 %. In that model the level as a whole also moves by powers of $1/\lambda$. Near the donor the potential is $-1/r+\alpha/\lambda-2\pi r^2/(3\lambda^3)$ relative to its cell average, with the constant $\alpha=2.8373$ met below. The constant raises the level by 57 % of $E_b$ at $\lambda=10$, and the last term, with $\langle r^2\rangle=3$, lowers it by $2\pi/\lambda^3$, or 1.3 % of $E_b$. Both exceed the spread. The percentages below are those of the simpler potential.

## What "ten" depends on

Let $\tau$ be the accepted value of $W/E_b$. For the cube the leading law is $\tau=12\lambda e^{-\lambda}$, or

$$\lambda=\ln\frac{12}\tau+\ln\lambda .$$

The width depends only logarithmically on the tolerance. Differentiating gives $d\ln\tau=-(1-1/\lambda)\,d\lambda$. At $\lambda=10$, halving the tolerance therefore adds about $0.693/0.9=0.77$ radii, and to first order $N$ grows by $3\times0.077=23\,\%$.

For $\tau=5\,\%$ the law gives $\lambda\approx7.5$ and about 20 million atoms; for $\tau=2\,\%$ it gives $\lambda\approx8.5$ and about 29 million. At $\lambda=12$ the spread is 0.09 % and the count 81.1 million. "Roughly fifty million" thus belongs to a tolerance of about half a per cent. Any tolerance from 0.1 % to 2 % keeps the count within a factor of two of fifty million.

These widths assume that the electron does not feel its own charge. In a Hartree calculation without exchange it does. With that repulsion screened by the same $\varepsilon$, the level of an isolated donor rises from $-0.5$ to $-0.046$ in the units used here, and the mean radius grows from 1.5 to 2.5 $a_*$. The tail is then much longer, and the ten-radius rule does not apply.

The material parameters enter through the cube as well. At fixed $\lambda$,

$$\frac{\Delta N}{N}\simeq3\left(\frac{\Delta\varepsilon}{\varepsilon}-\frac{\Delta m}{m}-\frac{\Delta a}{a}\right).$$

Lowering $\varepsilon$ from 12.9 to 12.5, a rough value for cold GaAs, is a change of $-3.1\,\%$. The formula predicts $-9.3\,\%$, and the full count falls to 42.7 million, or $-9.0\,\%$.

## The ionized donor

The exponential law holds for the neutral donor with one potential $-1/r$ per cell. If the electron is removed, the cell carries a net charge, which a periodic calculation balances with a uniform background. The images and background produce a potential $-\alpha/(\varepsilon L)$ at the donor, with $\alpha=2.8373$ for a cubic array by Ewald summation. The energy is half the charge times this potential, so its magnitude relative to $E_b$, with $L=\lambda\varepsilon/m$, is

$$\frac{\alpha}{2\varepsilon L}\,\frac{2\varepsilon^2}{m}=\frac{\alpha}{\lambda}.$$

At $\lambda=10$ this is 28 % of the binding energy, or 1.55 meV. It decays as a power of the cell size, not exponentially. Reducing it to 2 % by size alone would take $\lambda\approx142$ and more than $10^{11}$ atoms. An ionization energy taken from total energies therefore needs a correction for this term, for instance by the formula above; the fifty-million-atom cell does not remove it.

## Against real implanted GaAs

One donor per cell corresponds to $9.5\times10^{14}$ cm$^{-3}$. This is below the density at which the donors are expected to turn metallic, about $1.5\times10^{16}$ cm$^{-3}$ by the rough Mott criterion $n^{1/3}a_*=0.25$. Suppose instead that a silicon-implanted and annealed layer holds $10^{17}$ active donors per cm$^3$. The assumption it breaks is that of an isolated donor: each donor then has a volume of $10^4$ nm$^3$, about 440 thousand atoms, and the separate hydrogenic level is lost.

Temperature matters as much. For uncompensated donors at one per cell, with twofold spin degeneracy and no excited states, the model gives 0.03 % ionized at 4.2 K, 93 % at 77 K and 99.5 % at 300 K. The neutral state that sets the cell size is thus a low-temperature object.

Three further neglected effects can be judged roughly. An assumed attractive potential of 5 eV in the donor's own primitive cell, which holds a fraction of about $1.36\times10^{-5}$ of the charge (peak density times volume), deepens the level by about 0.068 meV to first order, or 1.2 %. For so deep a well first order is somewhat too small: solving the envelope equation with a spherical well of the same depth and volume gives 0.082 meV, or 1.5 %. The ratio of $E_b$ to a gap $E_g$ of about 1.5 eV is 0.4 %, but the orbit samples kinetic energies well above $E_b$. For a band with $T(1+T/E_g)=k^2/2m$ the first-order shift is $-\langle T^2\rangle/E_g$, and $\langle T^2\rangle=5E_b^2$ for the 1s orbit, so the level deepens by about $5E_b/E_g=1.8\,\%$ of $E_b$ (1.7 % from the full dispersion), as much as the central-cell term. The ratio of $E_b$ to an optical phonon energy of about 36 meV is 0.15, so the lattice can largely follow the electron and static screening is reasonable. A deep defect level, bound mainly by the local potential, lies outside this model, and $a_*$ does not set its cell size.

The numerical output below lists the inputs and most of the numerical results; the leading and corrected columns of the table follow from the formulas above. The level spreads in that output, and the edge and atom count for a 5 % spread, are those of the inscribed sphere; the values for the cube follow from $12\lambda e^{-\lambda}$.

## Numbers as computed

```
static relative permittivity (rough): 12.9
band mass (rough): 0.067 electron masses
lattice constant (rough): 0.565 nm
Bohr radius: 0.05292 nm
effective Bohr radius: 192.5 bohr
effective Bohr radius: 10.19 nm
binding energy, formula: 5.478 meV
binding energy, numerical: 5.478 meV
shift from 30 to 40 basis functions: 3.6e-14 meV
mean radius, numerical: 15.28 nm
cell edge: 101.9 nm
cell volume: 1.058e+06 nm^3
atom density: 44.36 per nm^3
edge over lattice constant: 180.33
atoms in cell: 46.9 million
nearest whole number of lattice constants: 180
atoms in that commensurate cell: 46656000
charge outside inscribed sphere: 0.277 %
edge/a_eff, charge outside cube %, level spread %, million atoms:
     4   14.4176   140.901     3.0
     6    2.8252    37.046    10.1
     8    0.4930     9.207    24.0
    10    0.0811     1.948    46.9
    12    0.0129     0.372    81.1
level spread in chosen cell: 0.107 meV
edge for 5 % level spread: 8.81 a_eff
atoms at 5 % level spread: 32.1 million
edge of a 512-atom cubic cell: 2.26 nm
that edge over a_eff: 0.222
Madelung constant of the charged cubic cell: 2.8373
charged-cell image energy, magnitude: 1.55 meV
image energy over binding energy: 0.284
cold permittivity (rough): 12.5
atoms with it: 42.7 million
band gap (rough): 1.5 eV
binding energy over gap: 0.0037
optical phonon energy (rough): 36.0 meV
binding over phonon energy: 0.152
charge in the donor's primitive cell: 1.36e-05
assumed central-cell potential: 5.0 eV
central-cell shift for it: 0.068 meV
donor density, one per cell: 9.45e+14 cm^-3
Mott criterion constant (rough): 0.25
Mott density: 1.48e+16 cm^-3
thermal energy at 4.2 K: 0.362 meV; ionized donors: 0.0319 %
thermal energy at 77.0 K: 6.635 meV; ionized donors: 93.4 %
thermal energy at 300.0 K: 25.852 meV; ionized donors: 99.5 %
```
